**Strehl ratio and pattern-dependent image displacement**

The program examines the three-beam result $\Delta x=-W_o(s)/(\mathrm{NA}\,s)$, where $W_o$ is the odd wavefront error, $s=\lambda/(p\,\mathrm{NA})$ is the pupil position of the first order, $p$ is the pitch, $\lambda$ the wavelength and NA the numerical aperture. It builds images by summing over source points and diffraction orders, finds the printed edges numerically, and asserts that their midpoints agree with the derived formulas. Further assertions cover the small-error Strehl formula, the absence of displacement from spherical aberration with symmetric sources, the weighted mean for a coarse mark, and the worst-case wavefronts in finite Zernike sets. Narrow odd bumps, extended and two-pole sources, and defocus with a decentred source are also compared with their formulas. For 0.5 nm rms coma the Strehl ratio is 0.999736, yet gratings of 160 and 250 nm pitch are displaced relative to each other by 1.49 nm. With a point source and a grating of unlimited extent, a pair of narrow bumps with a Strehl loss of only $8.4\times10^{-7}$ moves the 160 nm pattern by 1.65 nm. The displacement is much smaller for a grating of only a few lines, and a source radius of 0.1 pupil radii leaves just 0.13 nm even for bumps twice as wide. The output also sizes the effects of source radius, defocus, TM polarization and uniform flare, with equal transmission for all orders inside the pupil. A real reduction lens raises the amplitude of the steep orders, which lowers the coarse mark's in-focus point-source displacement from 0.89 to about 0.7 nm and raises the 160 nm displacement from defocus with a decentred source from 0.69 to about 1.06 nm.

## Check in Python

```python
# Result under test: a high Strehl ratio does not bound pattern-dependent shift.
# For orders 0,+1,-1 and a centred point source, shift = -W_odd(s)/(NA*s),
# s = wavelength/(pitch*NA). W is wavefront error in nm; pupil radius is one.
# Images are Abbe sums over source points and diffraction orders. Position is
# the midpoint of two threshold crossings, independent of the shift formulas.
import math
import numpy as np
from scipy.optimize import brentq

LAM = 193.4
NA = 1.35
COMA = 0.5
N_FLUID = 1.44
N_RESIST = 1.7
DEFOCUS = 40.0
PITCH_A, PITCH_B, PITCH_MARK = 160.0, 250.0, 1600.0
POINT = np.array([[0.0, 0.0]])


def pupil_position(pitch):
    return LAM / (pitch * NA)


def zernike(n, m, x, y):
    r, angle = np.hypot(x, y), np.arctan2(y, x)
    radial = 0.0 * r
    for k in range((n - m) // 2 + 1):
        coefficient = ((-1)**k * math.factorial(n - k)
                       / (math.factorial(k)
                          * math.factorial((n + m) // 2 - k)
                          * math.factorial((n - m) // 2 - k)))
        radial = radial + coefficient * r**(n - 2 * k)
    norm = math.sqrt((n + 1) * (2 if m else 1))
    return norm * radial * np.cos(m * angle)


def zero_wave(x, y):
    return 0.0 * x


def coma_wave(x, y):
    return COMA * zernike(3, 1, x, y)


def spherical_wave(x, y):
    return COMA * zernike(4, 0, x, y)


def defocus_wave(x, y):
    inside = np.maximum(N_FLUID**2 - NA**2 * (x*x + y*y), 0.0)
    return DEFOCUS * np.sqrt(inside)


def coma_and_defocus(x, y):
    return coma_wave(x, y) + defocus_wave(x, y)


def disc(centre, radius, step):
    count = int(round(radius / step))
    grid = step * np.arange(-count, count + 1)
    x, y = np.meshgrid(grid, grid)
    keep = np.hypot(x, y) <= radius + 1e-12
    return np.column_stack((x[keep] + centre, y[keep]))


def image_function(pitch, source, wave):
    s = pupil_position(pitch)
    limit = int(2 / s) + 2
    order = np.arange(-limit, limit + 1)
    amplitude = 0.5 * np.sinc(order / 2)
    ux = source[:, :1] + order * s
    uy = source[:, 1:] + 0.0 * ux
    passed = np.hypot(ux, uy) <= 1.0
    phase = np.where(passed, 2 * np.pi * wave(ux, uy) / LAM, 0.0)
    field = amplitude * passed * np.exp(1j * phase)

    def intensity(x):
        wave_x = np.exp(2j * np.pi * order * x / pitch)
        return float(np.mean(np.abs(field @ wave_x)**2))
    return intensity


def find_edges(intensity, threshold, pitch):
    reach = min(pitch / 8, 20.0)
    right = brentq(lambda x: intensity(x) - threshold,
                   pitch / 4 - reach, pitch / 4 + reach, xtol=1e-11)
    left = brentq(lambda x: intensity(x) - threshold,
                  -pitch / 4 - reach, -pitch / 4 + reach, xtol=1e-11)
    return left, right


def shift(pitch, source, wave, base=zero_wave, flare=0.0):
    threshold = image_function(pitch, source, base)(pitch / 4) - flare
    left, right = find_edges(image_function(pitch, source, wave),
                             threshold, pitch)
    return (left + right) / 2


def pupil_statistics(wave, nr=70, nt=160):
    node, weight = np.polynomial.legendre.leggauss(nr)
    r = (node + 1) / 2
    angle = 2 * np.pi * np.arange(nt) / nt
    x, y = r[:, None] * np.cos(angle), r[:, None] * np.sin(angle)
    area = (weight * r)[:, None] / nt
    w = wave(x, y)
    mean = np.sum(area * w)
    rms = math.sqrt(np.sum(area * (w - mean)**2))
    strehl = abs(np.sum(area * np.exp(2j * np.pi * w / LAM)))**2
    return rms, strehl


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


sA, sB = pupil_position(PITCH_A), pupil_position(PITCH_B)
coma_rms, coma_strehl = pupil_statistics(coma_wave)
spherical_rms, spherical_strehl = pupil_statistics(spherical_wave)
assert abs(coma_rms - COMA) < 1e-10
assert abs(spherical_rms - COMA) < 1e-10
loss_formula = (2 * np.pi * COMA / LAM)**2
assert abs((1 - coma_strehl) / loss_formula - 1) < 2e-3
assert abs(coma_strehl - spherical_strehl) < 1e-6
for tilt in (-0.05, 0.05):
    tilted = pupil_statistics(lambda x, y: coma_wave(x, y) + 2*tilt*x)[1]
    assert tilted < coma_strehl


def coma_shift_formula(s, radius=0.0):
    return -math.sqrt(8) * COMA * (3*s*s - 2 + 3*radius**2) / NA


shiftA = shift(PITCH_A, POINT, coma_wave)
shiftB = shift(PITCH_B, POINT, coma_wave)
shiftM = shift(PITCH_MARK, POINT, coma_wave)
assert abs(shiftA - coma_shift_formula(sA)) < 1e-7
assert abs(shiftB - coma_shift_formula(sB)) < 1e-7
for pitch in (PITCH_A, PITCH_B):
    assert abs(shift(pitch, POINT, spherical_wave)) < 1e-8
    focused = shift(pitch, POINT, coma_wave)
    defocused = shift(pitch, POINT, coma_and_defocus, defocus_wave)
    assert abs(focused - defocused) < 1e-7
zero_pitch = LAM / (NA * math.sqrt(2 / 3))
assert abs(shift(zero_pitch, POINT, coma_wave)) < 1e-7


def weighted_mark_shift(flare):
    ideal = image_function(PITCH_MARK, POINT, zero_wave)
    threshold = ideal(PITCH_MARK / 4) - flare
    edge = find_edges(ideal, threshold, PITCH_MARK)[1]
    s = pupil_position(PITCH_MARK)
    n = np.arange(1, int(1 / s) + 1)
    weight = (n * 0.5 * np.sinc(n / 2)
              * np.sin(2 * np.pi * n * edge / PITCH_MARK))
    weight /= weight.sum()
    return -np.sum(weight * coma_wave(n*s, 0*n*s) / (NA*n*s))


FLARE = 0.02
shiftM_flare = shift(PITCH_MARK, POINT, coma_wave, flare=FLARE)
assert abs(shiftM - weighted_mark_shift(0.0)) < 0.003
assert abs(shiftM_flare - weighted_mark_shift(FLARE)) < 0.003

# Worst wavefronts of the same rms in successively larger Zernike sets.
worst = []
for degree in (3, 5, 7):
    modes = [(n, m) for n in range(3, degree + 1, 2)
             for m in range(1, n + 1, 2)]
    difference = np.array([zernike(n, m, sA, 0.0) / sA
                           - zernike(n, m, sB, 0.0) / sB
                           for n, m in modes])
    factor = np.linalg.norm(difference)
    coefficients = COMA * difference / factor

    def worst_wave(x, y):
        return sum(c * zernike(n, m, x, y)
                   for c, (n, m) in zip(coefficients, modes))
    rms, strehl = pupil_statistics(worst_wave)
    relative = (shift(PITCH_A, POINT, worst_wave)
                - shift(PITCH_B, POINT, worst_wave))
    assert abs(rms - COMA) < 1e-9
    assert abs(abs(relative) - factor * COMA / NA) < 1e-6
    assert strehl > 0.999
    worst.append((degree, factor, abs(relative), strehl))
assert worst[0][1] < worst[1][1] < worst[2][1]

# Narrow odd bumps: almost no Strehl loss, but a shift independent of bump
# width for a point source and an unlimited grating.
HEIGHT = 2.0
bump_results = []
for width in (0.02, 0.01):
    def bump_wave(x, y):
        plus = np.exp(-((x - sA)**2 + y*y) / (2 * width**2))
        minus = np.exp(-((x + sA)**2 + y*y) / (2 * width**2))
        return HEIGHT * (plus - minus)
    loss = 1 - pupil_statistics(bump_wave, 400, 1600)[1]
    predicted = (2*np.pi/LAM)**2 * 2 * HEIGHT**2 * width**2
    moved = shift(PITCH_A, POINT, bump_wave)
    assert abs(loss / predicted - 1) < 0.01
    assert abs(moved + HEIGHT / (NA * sA)) < 1e-6
    assert abs(shift(PITCH_B, POINT, bump_wave)) < 1e-6
    if width == 0.02:
        bump_blurred = shift(PITCH_A, disc(0.0, 0.1, 0.005), bump_wave)
        expected = moved * 2 * width**2 / 0.1**2
        assert abs(bump_blurred / expected - 1) < 0.04
    bump_results.append((width, loss, moved))

small_source = disc(0.0, 0.1, 0.005)
large_source = disc(0.0, 0.3, 0.01)
shiftA_small = shift(PITCH_A, small_source, coma_wave)
shiftB_small = shift(PITCH_B, small_source, coma_wave)
shiftB_large = shift(PITCH_B, large_source, coma_wave)
assert abs(shiftA_small - coma_shift_formula(sA, 0.1)) < 0.005
assert abs(shiftB_small - coma_shift_formula(sB, 0.1)) < 0.005
assert abs(shiftB_large - coma_shift_formula(sB, 0.3)) < 0.01
shiftA_small_defocus = shift(PITCH_A, small_source,
                             coma_and_defocus, defocus_wave)
shiftM_defocus = shift(PITCH_MARK, POINT, coma_and_defocus, defocus_wave)

# Two-beam images with two mirrored finite poles.
pole = disc(0.8, 0.1, 0.02)
dipole = np.vstack((pole, pole * np.array([-1.0, 1.0])))
dipole_shifts = []
for pitch in (90.0, 120.0):
    s = pupil_position(pitch)
    direction = np.sign(dipole[:, 0])
    u, v = dipole[:, 0], dipole[:, 0] - direction * s
    slope = ((coma_wave(u, dipole[:, 1]) - coma_wave(v, dipole[:, 1]))
             / (u - v))
    observed = shift(pitch, dipole, coma_wave)
    assert abs(observed + np.mean(slope) / NA) < 0.001
    assert abs(shift(pitch, dipole, spherical_wave)) < 1e-7
    dipole_shifts.append(observed)
dipole_mark = shift(PITCH_MARK, dipole, coma_wave)

# A decentred source makes even defocus move the image.
OFFSET = 0.01
offset_source = np.array([[OFFSET, 0.0]])
telecentric = []
for pitch, s in ((PITCH_A, sA), (PITCH_B, sB)):
    observed = shift(pitch, offset_source, defocus_wave)
    predicted = DEFOCUS*OFFSET*NA / math.sqrt(N_FLUID**2 - NA**2*s*s)
    assert abs(observed / predicted - 1) < 0.02
    telecentric.append(observed)


def tm_image(with_coma):
    sine = NA * sA / N_RESIST
    cosine = math.sqrt(1 - sine**2)
    phase = 2*np.pi*float(coma_wave(sA, 0.0))/LAM if with_coma else 0.0

    def intensity(x):
        plus = np.exp(1j * (2*np.pi*x/PITCH_A + phase)) / np.pi
        minus = np.exp(-1j * (2*np.pi*x/PITCH_A + phase)) / np.pi
        transverse = 0.5 + cosine * (plus + minus)
        axial = sine * (minus - plus)
        return abs(transverse)**2 + abs(axial)**2
    return intensity


tm_threshold = tm_image(False)(PITCH_A / 4)
tm_shift = np.mean(find_edges(tm_image(True), tm_threshold, PITCH_A))
assert abs(tm_shift - shiftA) < 1e-7

MATCH = 0.1
allowed_coma = COMA * MATCH / abs(shiftA - shiftB)
allowed_loss = 1 - pupil_statistics(
    lambda x, y: allowed_coma * zernike(3, 1, x, y))[1]

show("Wavelength (rough typical)", LAM, "nm", 1)
show("Numerical aperture (rough typical)", NA, "(dimensionless)", 2)
show("Chosen coma, rms", COMA, "nm", 2)
show("Strehl ratio with coma", coma_strehl, "(dimensionless)", 6)
show("Strehl ratio with equal-rms spherical", spherical_strehl,
     "(dimensionless)", 6)
print(f"Pitches A, B, mark: {PITCH_A:.0f}, {PITCH_B:.0f}, "
      f"{PITCH_MARK:.0f} nm")
print(f"First-order pupil positions A, B: {sA:.4f}, {sB:.4f} (pupil radii)")
print(f"Wavefront samples A, B: {float(coma_wave(sA, 0.0)):.4f}, "
      f"{float(coma_wave(sB, 0.0)):.4f} nm")
show("Point-source shift A", shiftA, "nm")
show("Point-source shift B", shiftB, "nm")
show("Point-source shift mark", shiftM, "nm")
show("Relative shift A minus B", shiftA - shiftB, "nm")
show("Relative shift A minus mark", shiftA - shiftM, "nm")
show("Relative shift B minus mark", shiftB - shiftM, "nm")
show("Pitch with zero coma shift", zero_pitch, "nm", 2)
show("A-B matching target", MATCH, "nm", 2)
show("Coma rms allowed by target", allowed_coma, "nm")
print(f"Strehl loss at allowed coma: {allowed_loss:.3e} (dimensionless)")
for degree, factor, relative, strehl in worst:
    print(f"Worst set to degree {degree}: K={factor:.3f}, "
          f"relative shift={relative:.3f} nm, Strehl={strehl:.6f}")
show("Odd bump height", HEIGHT, "nm", 1)
for width, loss, moved in bump_results:
    print(f"Bump width {width:.2f} pupil radii: Strehl loss={loss:.3e}, "
          f"A shift={moved:.4f} nm")
show("A shift, bump 0.02, source radius 0.1", bump_blurred, "nm")
show("Coma shift A, source radius 0.1", shiftA_small, "nm")
show("Coma shift B, source radius 0.1", shiftB_small, "nm")
show("Coma shift B, source radius 0.3", shiftB_large, "nm")
print("Dipole pole centre and radius: 0.8 and 0.1 (pupil radii)")
show("Dipole shift, pitch 90 nm", dipole_shifts[0], "nm")
show("Dipole shift, pitch 120 nm", dipole_shifts[1], "nm")
show("Dipole shift, mark", dipole_mark, "nm")
show("Defocus used for sizing", DEFOCUS, "nm", 1)
show("Fluid refractive index (rough)", N_FLUID, "(dimensionless)", 2)
show("Coma shift A, source 0.1, defocused", shiftA_small_defocus, "nm")
show("Coma shift mark, point source, defocused", shiftM_defocus, "nm")
show("Source decentring used for sizing", OFFSET, "pupil radii", 2)
show("Defocus-decentring shift A, no coma", telecentric[0], "nm")
show("Defocus-decentring shift B, no coma", telecentric[1], "nm")
show("Resist refractive index (rough)", N_RESIST, "(dimensionless)", 2)
show("TM-polarized coma shift A", tm_shift, "nm")
show("Uniform flare / clear-field intensity", FLARE, "(dimensionless)", 2)
show("Coma shift mark with flare", shiftM_flare, "nm")
print("no test failed")
```

Printed output:

```
Wavelength (rough typical): 193.4 nm
Numerical aperture (rough typical): 1.35 (dimensionless)
Chosen coma, rms: 0.50 nm
Strehl ratio with coma: 0.999736 (dimensionless)
Strehl ratio with equal-rms spherical: 0.999736 (dimensionless)
Pitches A, B, mark: 160, 250, 1600 nm
First-order pupil positions A, B: 0.8954, 0.5730 (pupil radii)
Wavefront samples A, B: 0.5129, -0.8225 nm
Point-source shift A: -0.4243 nm
Point-source shift B: 1.0632 nm
Point-source shift mark: 0.8945 nm
Relative shift A minus B: -1.4875 nm
Relative shift A minus mark: -1.3189 nm
Relative shift B minus mark: 0.1686 nm
Pitch with zero coma shift: 175.46 nm
A-B matching target: 0.10 nm
Coma rms allowed by target: 0.0336 nm
Strehl loss at allowed coma: 1.193e-06 (dimensionless)
Worst set to degree 3: K=4.233, relative shift=1.568 nm, Strehl=0.999736
Worst set to degree 5: K=5.477, relative shift=2.028 nm, Strehl=0.999736
Worst set to degree 7: K=8.821, relative shift=3.267 nm, Strehl=0.999736
Odd bump height: 2.0 nm
Bump width 0.02 pupil radii: Strehl loss=3.377e-06, A shift=-1.6546 nm
Bump width 0.01 pupil radii: Strehl loss=8.442e-07, A shift=-1.6546 nm
A shift, bump 0.02, source radius 0.1: -0.1323 nm
Coma shift A, source radius 0.1: -0.4558 nm
Coma shift B, source radius 0.1: 1.0317 nm
Coma shift B, source radius 0.3: 0.7810 nm
Dipole pole centre and radius: 0.8 and 0.1 (pupil radii)
Dipole shift, pitch 90 nm: 0.0716 nm
Dipole shift, pitch 120 nm: 0.5539 nm
Dipole shift, mark: -0.9777 nm
Defocus used for sizing: 40.0 nm
Fluid refractive index (rough): 1.44 (dimensionless)
Coma shift A, source 0.1, defocused: -0.3849 nm
Coma shift mark, point source, defocused: 1.1400 nm
Source decentring used for sizing: 0.01 pupil radii
Defocus-decentring shift A, no coma: 0.6903 nm
Defocus-decentring shift B, no coma: 0.4446 nm
Resist refractive index (rough): 1.70 (dimensionless)
TM-polarized coma shift A: -0.4243 nm
Uniform flare / clear-field intensity: 0.02 (dimensionless)
Coma shift mark with flare: 0.8952 nm
no test failed
```
